# Factorising the radial Coulomb Hamiltonian: bound levels and eigenfunctions, part 1

(Sections cited here and not found follow in the second part.)

## 1. Definitions and conventions

One spinless, non-relativistic electron moves in the field of a fixed point nucleus of charge $Ze$. Units are Hartree atomic units, $\hbar=m_e=e^2/4\pi\varepsilon_0=1$, so lengths are in bohr and energies in hartree. The charge is attractive, $Z>0$, except where the other sign is named. A prime means $d/dr$.

The wave function is written $\psi=r^{-1}u(r)\,Y_{lm}$. On such a function $\nabla^2\psi=r^{-1}\left[u''-l(l+1)u/r^2\right]Y_{lm}$, so the Schrödinger equation becomes $H_lu=Eu$ with

$$H_l=-\frac12\frac{d^2}{dr^2}+\frac{l(l+1)}{2r^2}-\frac Zr,\qquad l=0,1,2,\dots \tag{1}$$

Since $|\psi|^2d^3r$ integrates over angles to $|u|^2dr$, the norm is $\|u\|^2=\int_0^\infty u^2\,dr$. The energy $E$ is real and so are the coefficients of $H_l$, so the real and imaginary parts of a solution are solutions separately, and $u$ is taken real.

**Behaviour at the origin.** Insert $u=\sum_{j\ge0}c_jr^{l+1+j}$ with $c_0=1$ in $H_lu=Eu$. The kinetic and centrifugal terms acting on $r^{l+1+j}$ give $-\tfrac12\left[(l+1+j)(l+j)-l(l+1)\right]r^{l-1+j}$, and the bracket equals $j(2l+1+j)$. Collecting the power $r^{l-1+j}$,

$$c_j=-\frac{2\,(Zc_{j-1}+Ec_{j-2})}{j\,(2l+1+j)},\qquad c_{-1}=0. \tag{2}$$

The denominators grow like $j^2$, so the series converges for every $r$. Call this solution $u_{\rm reg}$. A second solution is $u_{\rm reg}\int dr/u_{\rm reg}^2$, because writing $u=u_{\rm reg}w$ turns the equation into $(u_{\rm reg}^2w')'=0$. Near the origin the integrand behaves as $r^{-2l-2}$, the integral as $r^{-2l-1}$, and the second solution as $r^{-l}$. For $l\ge1$ its square is not integrable at the origin. For $l=0$ it tends to a nonzero constant and is square-integrable, but it gives $\psi\propto1/r$, and $\nabla^2(1/r)=-4\pi\delta^3(\mathbf r)$ puts into the three-dimensional equation a term that nothing balances. It is therefore excluded as well.

A solution is called regular if $u=O(r^{l+1})$ at the origin, which makes it a multiple of $u_{\rm reg}$. A bound state is a nonzero regular solution with finite norm. At given $l$ and $E$ the regular solution is unique up to a factor, so each bound level of $H_l$ is simple.

**First-order operators.** For a real function $W(r)$, called the superpotential,

$$A=\frac1{\sqrt2}\left(\frac d{dr}+W\right),\qquad A^\dagger=\frac1{\sqrt2}\left(-\frac d{dr}+W\right). \tag{3}$$

Both products follow from the product rule on an arbitrary function $f$:

$$2A^\dagger Af=-(f'+Wf)'+W(f'+Wf)=-f''-W'f-Wf'+Wf'+W^2f,$$

$$2AA^\dagger f=(-f'+Wf)'+W(-f'+Wf)=-f''+W'f+Wf'-Wf'+W^2f .$$

The first-derivative terms cancel, leaving

$$A^\dagger A=\frac12\left(-\frac{d^2}{dr^2}+W^2-W'\right),\qquad AA^\dagger=\frac12\left(-\frac{d^2}{dr^2}+W^2+W'\right). \tag{4}$$

These two operators are called partners, and they differ by the function $W'$. The dagger is justified by

$$\int_a^b v\,Au\,dr-\int_a^b u\,A^\dagger v\,dr=\frac1{\sqrt2}\int_a^b(vu'+uv')\,dr=\frac1{\sqrt2}\big[uv\big]_a^b, \tag{5}$$

in which the two $W$ terms cancelled. So $A^\dagger$ acts as the adjoint of $A$ only for pairs with $uv\to0$ at both ends of the half-line.

## 2. The simple case: s waves

For $l=0$, look for $W$ and a constant $\epsilon$ such that $H_0=A^\dagger A+\epsilon$. By (4) this requires $W^2-W'=-2Z/r-2\epsilon$. The right side has a constant and a $1/r$ term, which suggests $W=a-b/r$. Then $W'=b/r^2$ and

$$W^2\mp W'=a^2-\frac{2ab}r+\frac{b(b\mp1)}{r^2}. \tag{6}$$

With the upper sign, matching powers of $r$ gives $b(b-1)=0$, $ab=Z$ and $a^2=-2\epsilon$. The root $b=0$ contradicts $ab=Z\ne0$, so $b=1$, $a=Z$, and

$$W_0=Z-\frac1r,\qquad H_0=A_0^\dagger A_0+\epsilon_0,\qquad\epsilon_0=-\frac{Z^2}2 .$$

The lower sign of (6) gives $W_0^2+W_0'=Z^2-2Z/r+2/r^2$. The last term, halved, is $1/r^2$, which is $l(l+1)/2r^2$ at $l=1$. Hence

$$A_0A_0^\dagger=H_1+\frac{Z^2}2,\qquad\text{that is}\qquad H_1=A_0A_0^\dagger+\epsilon_0 .$$

The partner of the s-wave operator is the p-wave Hamiltonian, shifted by the constant $-\epsilon_0$.

The equation $A_0\phi=0$ reads $\phi'/\phi=1/r-Z$, with solution $\phi_0=re^{-Zr}$. It is regular and normalisable, and $H_0\phi_0=A_0^\dagger(A_0\phi_0)+\epsilon_0\phi_0=\epsilon_0\phi_0$. This is the 1s state.

Operator products are associative, so $A_0(A_0^\dagger A_0)=(A_0A_0^\dagger)A_0$, and adding $\epsilon_0A_0$ to both sides gives $A_0H_0=H_1A_0$. In the same way $A_0^\dagger H_1=H_0A_0^\dagger$. If $H_0u=Eu$, then $H_1(A_0u)=E\,(A_0u)$: the operator $A_0$ carries an s-wave solution into a p-wave solution of the same energy, and $A_0^\dagger$ carries it back.

*Limit $Z\to0$.* The superpotential becomes $-1/r$, $\epsilon_0=0$, and the regular s wave of energy $k^2/2$ is $\sin kr$. Then

$$\sqrt2A_0\sin kr=k\cos kr-\frac{\sin kr}r=-k\left[\frac{\sin x}x-\cos x\right],\qquad x=kr .$$

The bracket is $x\,j_1(x)$, the free p wave. Expanding, $(1-x^2/6)-(1-x^2/2)=x^2/3$ at leading order, so the image starts at $r^2$, as a regular p wave must, although $A_0$ contains both a derivative and a $1/r$ term.

*A first excited state.* Take $v=r^2e^{-Zr/2}$. Then $v''=(2-2Zr+Z^2r^2/4)\,e^{-Zr/2}$, and

$$H_1v=\left(-1+Zr-\frac{Z^2r^2}8+1-Zr\right)e^{-Zr/2}=-\frac{Z^2}8\,v .$$

Carrying it to $l=0$,

$$\sqrt2A_0^\dagger v=\left(-2r+\frac Z2r^2+Zr^2-r\right)e^{-Zr/2}=-3r\left(1-\frac{Zr}2\right)e^{-Zr/2},$$

an s wave of energy $-Z^2/8$ with one node at $r=2/Z$. This is the 2s state, and its degeneracy with 2p comes from $A_0^\dagger H_1=H_0A_0^\dagger$.

## 3. General $l$

Keep $W=a-b/r$ and match (6), upper sign, to $2(H_l-\epsilon)$:

$$b(b-1)=l(l+1),\qquad ab=Z,\qquad a^2=-2\epsilon .$$

The quadratic factorises as $(b-l-1)(b+l)=0$. The root $b=l+1$ gives

$$W_l=\frac Z{l+1}-\frac{l+1}r,\qquad\epsilon_l=-\frac{Z^2}{2(l+1)^2}. \tag{7}$$

In (6) the $1/r^2$ coefficient is then $(l+1)\,l$ for the upper sign and $(l+1)(l+2)$ for the lower sign, while the constant $Z^2/(l+1)^2$ and the Coulomb term $-2Z/r$ are common to both. With $A_l$ built from $W_l$,

$$H_l=A_l^\dagger A_l+\epsilon_l,\qquad H_{l+1}=A_lA_l^\dagger+\epsilon_l. \tag{8}$$

The partner $A_lA_l^\dagger$ is $H_{l+1}-\epsilon_l$: the Hamiltonian for $l+1$, measured from the energy $\epsilon_l$ that belongs to $l$.

The other root, $b=-l$, needs $l\ge1$ and gives $a=-Z/l$, so $W=-Z/l+l/r=-W_{l-1}$. Reversing the sign of $W$ in (3) turns $A$ into $-A^\dagger$ and $A^\dagger$ into $-A$, so this root states $H_l=A_{l-1}A_{l-1}^\dagger+\epsilon_{l-1}$, the second half of (8) again. For $l=0$ it does not exist, since $a$ would be $Z/0$, and in this family $H_0$ is not the upper partner of anything.

Associativity gives, exactly as for $l=0$,

$$A_lH_l=H_{l+1}A_l,\qquad A_l^\dagger H_{l+1}=H_lA_l^\dagger. \tag{9}$$

Equations (8) and (9) are identities between differential expressions. They hold for either sign of $Z$ and know nothing of boundary conditions. The program tests all four on an arbitrary function $f(r)$ with symbolic $l$ and $Z$, by applying the first-order operators in turn and comparing with (1).

The name supersymmetry refers to a compact way of writing the same relations. On pairs $(u,v)$ with $u$ in the $l$ channel and $v$ in the $l+1$ channel, define

$$Q=\begin{pmatrix}0&0\\A_l&0\end{pmatrix},\qquad Q^\dagger=\begin{pmatrix}0&A_l^\dagger\\0&0\end{pmatrix}.$$

Matrix multiplication gives $Q^2=0$ and $Q^\dagger Q+QQ^\dagger=\mathrm{diag}(A_l^\dagger A_l,\,A_lA_l^\dagger)\equiv\mathcal H$. Because $Q^2=0$, both $Q\mathcal H$ and $\mathcal HQ$ equal $QQ^\dagger Q$, so $Q$ commutes with $\mathcal H$. The lower-left element of that statement is the first relation in (9).

**Zero modes.** The equation $A_l\phi=0$ is $\phi'/\phi=-W_l=(l+1)/r-Z/(l+1)$, which integrates to

$$\phi_l=N_l\,r^{l+1}e^{-Zr/(l+1)},\qquad N_l^2=\frac{[2Z/(l+1)]^{2l+3}}{(2l+2)!}. \tag{10}$$

The constant follows from $\int_0^\infty r^me^{-sr}dr=m!/s^{m+1}$ with $m=2l+2$ and $s=2Z/(l+1)$, which needs $Z>0$. By (8), $\phi_l$ is a bound state of $H_l$ with energy $\epsilon_l$. The equation $A_l^\dagger v=0$ is $v'/v=+W_l$, with solution $1/\phi_l\propto r^{-(l+1)}e^{+Zr/(l+1)}$. Its square is not integrable at the origin for either sign of $Z$, and for $Z>0$ it also grows at infinity. So $A_l^\dagger$ annihilates no normalisable function. The program tests $A_l\phi_l=0$ and $A_l^\dagger(1/\phi_l)=0$ symbolically.

*Classical limit of $\phi_l$.* The maximum of $\phi_l$ lies where $\phi_l'=0$, that is $W_l=0$, at $r=(l+1)^2/Z$. A classical circular orbit of angular momentum $L$ obeys $v^2/r=Z/r^2$ and $rv=L$, so $v=Z/L$, $r=L^2/Z$ and $E=v^2/2-Z/r=-Z^2/2L^2$. With $L=l+1$ these are the position of the maximum and the energy $\epsilon_l$.

## 4. What the operators do to bound states

To use (9) for a spectrum, the image of a bound state must again be a bound state. This is a question about the two ends of the half-line.

**At the origin.** From (2),

$$c_1=-\frac Z{l+1},\qquad c_2=-\frac{Zc_1+E}{2l+3}=\frac1{2l+3}\left(\frac{Z^2}{l+1}-E\right).$$

Apply $\sqrt2A_l$ term by term. The derivative contributes $(l+1+j)\,c_jr^{l+j}$, the $1/r$ part of $W_l$ contributes $-(l+1)\,c_jr^{l+j}$, and the constant part contributes $\frac Z{l+1}c_jr^{l+1+j}$. The coefficient of $r^{l+j}$ is therefore $jc_j+\frac Z{l+1}c_{j-1}$. For $j=0$ it is zero. For $j=1$ it is $c_1+Z/(l+1)=0$. For $j=2$,

$$2c_2-\frac{Z^2}{(l+1)^2}=\frac{2(l+1)Z^2-(2l+3)Z^2}{(l+1)^2(2l+3)}-\frac{2E}{2l+3}=-\frac{2}{2l+3}\left[E+\frac{Z^2}{2(l+1)^2}\right].$$

The bracket is $E-\epsilon_l$, so

$$A_lu_{\rm reg}=-\frac{\sqrt2\,(E-\epsilon_l)}{2l+3}\,r^{l+2}+O(r^{l+3}). \tag{11}$$

The image is regular for $l+1$. Two orders cancel: the first because $b=l+1$ matches the leading power, the second because $c_1$ does not depend on $E$ and equals $-a$. In the other direction nothing cancels:

$$A_l^\dagger r^{l+2}=\frac1{\sqrt2}\left[-(l+2)-(l+1)\right]r^{l+1}+O(r^{l+2})=-\frac{2l+3}{\sqrt2}\,r^{l+1}+O(r^{l+2}), \tag{12}$$

which is regular for $l$.

*Check on the free limit.* For $Z=0$, $l=0$, $E=k^2/2$ and $\sin kr=k\,u_{\rm reg}$, equation (11) predicts $\sqrt2A_0\sin kr\simeq-\tfrac23\cdot\tfrac{k^2}2\,k\,r^2=-k^3r^2/3$. Section 2 found $-k\,x^2/3$, which is the same. As a check of (11) against (12), applying $A_l^\dagger$ to (11) gives $(E-\epsilon_l)\,r^{l+1}$, as $A_l^\dagger A_l=H_l-\epsilon_l$ demands. The program solves for $c_1$ and $c_2$ from the differential equation with symbolic $E$ and $Z$ and tests (11) and (12) for $l=0$ to $3$.

**At infinity, for $E<0$.** Write the equation as $u''=qu$ with $q=2|E|-2Z/r+l(l+1)/r^2$, which is positive beyond $r_1=2|Z|/|E|$. Let $y=u^2$. Then $y''=2u'^2+2qu^2\ge0$, so $y'$ does not decrease beyond $r_1$. If $y'$ were positive at some point, $y$ would grow at least linearly from there and the norm would be infinite; hence $y'\le0$. A non-decreasing function bounded above has a limit, and a negative limit would drive $y$ below zero; hence $y'\to0$. Finally $y$ is non-increasing, non-negative and integrable, so $y\to0$. A bound state with $E<0$ therefore has $u^2\to0$ and $uu'\to0$.

**The norm of the image.** Put $v=A_lu$ in (5), with $A_l^\dagger A_lu=(E-\epsilon_l)u$:

$$\int_a^b(A_lu)^2dr=(E-\epsilon_l)\int_a^bu^2dr+\frac1{\sqrt2}\big[u\,A_lu\big]_a^b .$$

At the origin $u\,A_lu=O(r^{2l+3})\to0$ by (11). At infinity $\sqrt2\,u\,A_lu=uu'+W_lu^2\to0$, since $W_l$ tends to a constant. Therefore

$$\|A_lu\|^2=(E-\epsilon_l)\,\|u\|^2. \tag{13}$$

Three facts follow for a bound state of $H_l$ with $E<0$. First, $E\ge\epsilon_l$, because the left side cannot be negative; $\phi_l$ attains this bound and is the ground state of $H_l$. Second, if $E=\epsilon_l$ then $A_lu=0$. Third, if $E>\epsilon_l$ then $A_lu$ is nonzero, normalisable by (13), regular by (11), and a solution of $H_{l+1}$ at the same energy by (9), so it is a bound state of $H_{l+1}$.

The first fact applied to $l+1$ gives $E\ge\epsilon_{l+1}>\epsilon_l$, so the level $\epsilon_l$ is absent from $H_{l+1}$. In the language of $Q$, the operator $\mathcal H$ has exactly one state of zero energy, $(\phi_l,0)$, and all its other bound states come in pairs. The reverse map needed for this follows in the same way. For a bound state $v$ of $H_{l+1}$ with $E<0$, take $A_l^\dagger v$ as the function $u$ in (5). The boundary product obeys $\sqrt2\,v\,A_l^\dagger v=-vv'+W_lv^2\to0$ at infinity and is $O(r^{2l+3})$ at the origin by (12), so $\|A_l^\dagger v\|^2=(E-\epsilon_l)\|v\|^2>0$. Then $A_l^\dagger v$ is nonzero, normalisable, regular by (12) and a solution of $H_l$ at the same energy by (9). Section 6 shows that there are no bound states with $E\ge0$.

The same use of (5) gives $\int uH_lu\,dr-\epsilon_l\|u\|^2=\|A_lu\|^2$ for any function whose boundary term vanishes, eigenfunction or not. The program tests this by quadrature on $u=r^{l+1}(1+r)e^{-r^2}$, and tests (5) on that $u$ together with $v=r^{l+2}e^{-3r}$, for $l=0,1,2$ and $Z=2$.

**Where the bound fails.** For $l=0$, dropping the condition $u(0)=0$ destroys the bound $E\ge\epsilon_0$. An explicit case uses the modified Bessel functions $K_\nu(x)=\int_0^\infty e^{-x\cosh t}\cosh\nu t\,dt$. Differentiating under the integral gives $K_0'=-K_1$. Integrating $K_1$ by parts with $\cosh t\,dt=d(\sinh t)$ gives $K_1=x\int\sinh^2t\,e^{-x\cosh t}dt=x(K_0''-K_0)=-x(K_1'+K_0)$, which is $(xK_1)'=-xK_0$. The substitution $s=x\sinh t$ gives $xK_1=\int_0^\infty e^{-\sqrt{x^2+s^2}}ds\to1$ as $x\to0$, and $xK_0$ is the same integral with the extra factor $x/\sqrt{x^2+s^2}$, which lies below one and tends to zero, so $xK_0\to0$. At large $x$ both fall off exponentially. Now let $G=x(K_0+K_1)$. Then

$$G'=K_0-xK_1-xK_0,\qquad G''=-K_1+xK_0-K_0+xK_1=G-\frac Gx .$$

Set $x=2Zr$ and $g(r)=G/2Z=r\,[K_0(2Zr)+K_1(2Zr)]$. Then $g''=4Z^2(g-g/x)=4Z^2g-2Zg/r$, and

$$H_0g=-2Z^2g+\frac Zrg-\frac Zrg=-2Z^2g .$$

The function $g$ is square-integrable, has $g(0)=1/2Z$, and sits at $E=-2Z^2$, four times deeper than $\epsilon_0$. For $Z=2$ the program finds, by numerical differentiation and quadrature, $E=-8.000000$ hartree, $g(0)=0.250000$ bohr and $\|g\|^2=0.034902$ bohr$^3$, against $\epsilon_0=-2$ hartree. There is no conflict with the derivation of (13): near the origin $A_0g\simeq-g(0)/\sqrt2r$, so the boundary term at the lower limit $a$ is $+g(0)^2/2a$, which diverges, and $\|A_0g\|$ is infinite.

## 5. Shape invariance and the ladder of levels

The operator $H_{l+1}$ appears twice in (8): as $A_lA_l^\dagger+\epsilon_l$, and, with $l$ replaced by $l+1$, as $A_{l+1}^\dagger A_{l+1}+\epsilon_{l+1}$. Equating the two,

$$A_lA_l^\dagger=A_{l+1}^\dagger A_{l+1}+R_l,\qquad R_l=\epsilon_{l+1}-\epsilon_l. \tag{14}$$

Explicitly,

$$R_l=\frac{Z^2}2\left[\frac1{(l+1)^2}-\frac1{(l+2)^2}\right]=\frac{Z^2(2l+3)}{2(l+1)^2(l+2)^2},$$

using $(l+2)^2-(l+1)^2=2l+3$. Shape invariance is the property (14): the partner has the form of the original operator with the parameter changed from $l$ to $l+1$, up to a remainder that does not depend on $r$. The program forms the difference of the two products on an arbitrary function, tests that the remainder is free of $r$, and tests its value.

Write $h_l=A_l^\dagger A_l=H_l-\epsilon_l$. The lowest eigenvalue of $h_l$ is $0$. The zero mode $\phi_{l+1}$ of $h_{l+1}$ is, by (14), an eigenfunction of $A_lA_l^\dagger$ with eigenvalue $R_l$, and since $h_lA_l^\dagger=A_l^\dagger(A_lA_l^\dagger)$, the function $A_l^\dagger\phi_{l+1}$ is an eigenfunction of $h_l$ with eigenvalue $R_l$. In general, if $h_{j+1}v=\lambda v$ then $h_j(A_j^\dagger v)=(\lambda+R_j)\,A_j^\dagger v$. Starting from $\phi_{l+k}$ with $\lambda=0$ and stepping down $k$ times,

$$w_{l,k}=A_l^\dagger A_{l+1}^\dagger\cdots A_{l+k-1}^\dagger\,\phi_{l+k},\qquad E=\epsilon_l+\sum_{j=l}^{l+k-1}R_j .$$

Each $R_j$ is a difference of neighbouring $\epsilon$, so the sum collapses to $\epsilon_{l+k}-\epsilon_l$. With $n=l+k+1$,

$$E_n=\epsilon_{n-1}=-\frac{Z^2}{2n^2},\qquad n=l+1,\ l+2,\dots \tag{15}$$

That $w_{l,k}$ is a bound state is seen from the action of one step on one term. For a power $r^m$ times the exponential of $\phi_{n-1}$,

$$\sqrt2A_j^\dagger\,r^me^{-Zr/n}=\left[-(m+j+1)\,r^{m-1}+Z\left(\frac1n+\frac1{j+1}\right)r^m\right]e^{-Zr/n}, \tag{16}$$

where $-m\,r^{m-1}+(Z/n)\,r^m$ comes from $-d/dr$ and the rest from $W_j$. The start is the single power $r^n$. Each step keeps the highest power $r^n$ and multiplies its coefficient by a positive number, so $w_{l,k}$ is not zero. Each step also lowers the lowest power by one, from $r^{j+2}$ to $r^{j+1}$, with the factor $-(2j+3)$ of (12). After $k$ steps

$$w_{l,k}=r^{l+1}P_k(r)\,e^{-Zr/n},$$

with $P_k$ a polynomial of degree exactly $k$, positive leading coefficient, and $P_k(0)$ of sign $(-1)^k$. This is regular and normalisable, so every value in (15) is a bound level of $H_l$.

*Check on $l=0$, $k=1$.* Here $\epsilon_0+R_0=-Z^2/2+3Z^2/8=-Z^2/8$, and (16) with $j=0$, $m=n=2$ gives $-3r+\tfrac32Zr^2$. Both agree with section 2.

*Limit of large $n$.* The spacing of neighbouring levels is $E_{n+1}-E_n=R_{n-1}=Z^2(2n+1)/[2n^2(n+1)^2]$, which tends to $Z^2/n^3$ at leading order in $1/n$. The circular orbit of section 3 with $L=n$ has angular frequency $v/r=(Z/n)/(n^2/Z)=Z^2/n^3$, as the correspondence principle requires. In the limit $Z\to0$ every $R_l$ and $\epsilon_l$ goes to zero and the ladder collapses onto the threshold $E=0$.

The factorisation has shown that every value in (15) is a bound level of $H_l$, with an eigenfunction built by stepping down from a zero mode. It remains to show that no other bound levels exist, to normalise the eigenfunctions and count their nodes and degeneracy, to ask which potentials allow this construction, and to work through the $n=3$ states of He⁺.

Numerical values quoted here were computed with a short program.
